# Axial depolarization factor of a uniformly polarized prolate spheroid: a numerical check

```python
"""Axial depolarization factor of a uniformly polarized prolate spheroid.

Result under test: inside the body E = -N P / eps0, with
    N = (1 - e^2)/e^2 * (artanh(e)/e - 1),   e = sqrt(1 - 1/m^2),
where m = c/a > 1 is the aspect ratio (c: semi-axis along P, a: across),
P is the total polarization and the surroundings are vacuum.
Limits: N -> 1/3 (sphere), N -> (ln(2m) - 1)/m^2 (needle); N(2) = 0.174.
The example is a BaTiO3 particle with rough typical material values.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.constants import epsilon_0, elementary_charge

mp.mp.dps = 30


def axial_factor(m):
    """Closed form under test."""
    if m == 1:
        return 1.0 / 3.0
    m = mp.mpf(m)
    e = mp.sqrt(1 - 1 / m**2)
    return float((1 - e**2) / e**2 * (mp.atanh(e) / e - 1))


def direction_average(m):
    """Average over directions of (uz/c)^2 / [(ux^2+uy^2)/a^2 + (uz/c)^2]."""
    m = mp.mpf(m)
    cuts = [mp.mpf(0)] + [1 - mp.mpf(10)**(-k) for k in range(1, 8)] + [mp.mpf(1)]
    return float(mp.quad(lambda u: u**2 / (u**2 + m**2 * (1 - u**2)), cuts))


def coulomb_fields(m, point, n=200):
    """Surface integrals for a = 1, c = m, eps0 = 1.

    Returns the field of unit axial polarization, the field of unit
    volume charge, and the positive surface charge of the polarized body.
    """
    nodes, weights = np.polynomial.legendre.leggauss(n)
    theta = (nodes + 1) * np.pi / 2
    phi = np.arange(n) * 2 * np.pi / n
    t, f = np.meshgrid(theta, phi, indexing="ij")
    zero = np.zeros_like(t)
    surface = np.stack([np.sin(t)*np.cos(f), np.sin(t)*np.sin(f), m*np.cos(t)], -1)
    along_t = np.stack([np.cos(t)*np.cos(f), np.cos(t)*np.sin(f), -m*np.sin(t)], -1)
    along_f = np.stack([-np.sin(t)*np.sin(f), np.sin(t)*np.cos(f), zero], -1)
    cell = (weights * np.pi / 2)[:, None, None] * (2 * np.pi / n)
    area = np.cross(along_t, along_f) * cell
    gap = np.asarray(point) - surface
    dist = np.linalg.norm(gap, axis=-1)
    polarized = (area[..., 2] / dist**3)[..., None] * gap
    charged = area / dist[..., None]
    positive = np.abs(area[..., 2]).sum() / 2
    return (polarized.sum((0, 1)) / (4*np.pi),
            charged.sum((0, 1)) / (4*np.pi), positive)


# --- uniform inner field and linear field of the charged body ---------------
worst_uniform = 0.0
worst_linear = 0.0
for m in (1, 2, 5):
    N = axial_factor(m)
    Nx = (1 - N) / 2
    for fractions in ((0.0, 0.0, 0.0), (0.3, 0.2, 0.4), (-0.5, 0.1, -0.3)):
        p = np.array(fractions) * np.array([1, 1, m])
        polarized, charged, positive = coulomb_fields(m, p)
        worst_uniform = max(worst_uniform,
                            np.abs(polarized - np.array([0, 0, -N])).max())
        worst_linear = max(worst_linear,
                           np.abs(charged - np.array([Nx, Nx, N]) * p).max())
        assert abs(positive / np.pi - 1) < 1e-3  # kink at equator limits accuracy
assert worst_uniform < 1e-7
assert worst_linear < 1e-7

# --- closed form against the direction average, and the two limits ----------
for m in (1.01, 1.5, 2, 10, 100, 1000):
    assert abs(direction_average(m) / axial_factor(m) - 1) < 1e-9
for t in (0.01, 0.001):
    assert abs(direction_average(1 + t) - (1/3 - 4*t/15)) < t**2
for m in (30, 100, 1000):
    log_term = np.log(2 * m)
    remainder = direction_average(m) * m**2 - (log_term - 1)
    assert abs(remainder) < 2 * log_term / m**2

# --- aspect ratio two from Coulomb's law alone -------------------------------
coulomb_two = -coulomb_fields(2, (0.3, 0.2, 0.8))[0][2]
assert round(coulomb_two, 3) == 0.174
N2 = axial_factor(2)
N2x = (1 - N2) / 2
special_two = (2 * np.log(2 + np.sqrt(3)) / np.sqrt(3) - 1) / 3
assert abs(special_two - coulomb_two) < 1e-7

# --- field just outside the tip, a = 1, c = 2, height h above the pole ------
h = 2e-4


def tip_integrand(t):
    height = h + 4 * np.sin(t / 2)**2
    return 0.5*np.sin(t)*np.cos(t)*height / (np.sin(t)**2 + height**2)**1.5


edges = [0, h, 10*h, 100*h, 1000*h, np.pi]
tip_outside = sum(quad(tip_integrand, lo, hi, limit=200)[0]
                  for lo, hi in zip(edges[:-1], edges[1:]))
assert abs(tip_outside - (1 - N2)) < 3e-3  # finite height above the pole

# --- worked example: BaTiO3 particle, rough typical material values ---------
MV_CM = 1e8                       # V/m in one MV/cm
UC_CM2 = 1e-2                     # C/m^2 in one uC/cm^2
a, c = 25e-9, 50e-9               # semi-axes, m
Ps = 26 * UC_CM2                  # spontaneous polarization
eps_c, eps_a = 100.0, 3000.0      # relative permittivity along, across polar axis
gap_eV = 3.2
coercive = 0.1 * MV_CM            # thin-film scale
breakdown = 1.0 * MV_CM           # thin-film scale
pyro = 0.02 * UC_CM2              # loss of polarization per kelvin
heating = 10.0                    # K
donors = 1e17 * 1e6               # per m^3
offset = 0.1e-9                   # m
tilt_deg = 5.0
screened = 0.98
chi_c, chi_a = eps_c - 1, eps_a - 1

bare = N2 * Ps / epsilon_0
missing = (1 - screened) * Ps
rigid = N2 * missing / epsilon_0
softening = 1 + N2 * chi_c
relaxed = rigid / softening

# the relaxed field from repeated use of the Coulomb field
P = Ps
for _ in range(1000):
    field = -coulomb_two * (P - screened * Ps) / epsilon_0
    P += 0.05 * (Ps + epsilon_0 * chi_c * field - P)
assert abs(-field / relaxed - 1) < 1e-6

loss = epsilon_0 * chi_c * relaxed / Ps
bare_loss = N2 * chi_c / softening
electrons_full = Ps * np.pi * a**2 / elementary_charge
electrons_missing = (1 - screened) * electrons_full
one_electron = bare / electrons_full / softening
a_out, c_out = a + offset, c + offset
shell = axial_factor(c_out / a_out) * (a / a_out)**2
offset_field = (N2 - shell) * Ps / epsilon_0 / softening
heat_field = N2 * pyro * heating / epsilon_0 / softening
donor_electrons = donors * 4 / 3 * np.pi * a**2 * c / elementary_charge \
    * elementary_charge
tunnel_length = gap_eV / relaxed
outside = relaxed * (1 - N2) / N2


def tilted_field(angle):
    """Inner field (across, along the long axis) for a tilted crystal axis."""
    axis = np.array([np.sin(angle), np.cos(angle)])
    chi = chi_a * np.eye(2) + (chi_c - chi_a) * np.outer(axis, axis)
    shape = np.diag([N2x, N2])
    excess = np.linalg.solve(np.eye(2) + chi @ shape, missing * axis)
    return -shape @ excess / epsilon_0


tilted = tilted_field(np.radians(tilt_deg))

print("SHAPE FACTOR (no unit)")
print(f"largest error, uniform inner field: {worst_uniform:.1e}")
print(f"largest error, charged-body field: {worst_linear:.1e}")
print(f"eccentricity at aspect ratio 2: {np.sqrt(0.75):.5f}")
print(f"N at aspect ratio 2, closed form: {N2:.6f}")
print(f"N at aspect ratio 2, Coulomb integral: {coulomb_two:.6f}")
print(f"transverse factor at aspect ratio 2: {N2x:.6f}")
for m in (1, 1.01, 5, 10, 100):
    print(f"N at aspect ratio {m}: {axial_factor(m):.6f}")
print(f"near-sphere formula at 1.01: {1/3 - 0.04/15:.6f}")
for m in (10, 100):
    print(f"needle formula at {m}: {(np.log(2*m) - 1)/m**2:.6f}")
print(f"outside tip field * eps0/P, integral: {tip_outside:.4f}")
print(f"outside tip field * eps0/P, 1 - N: {1 - N2:.4f}")
print("EXAMPLE INPUTS (BaTiO3, rough values)")
print(f"width and length: {2e9*a:.0f} and {2e9*c:.0f} nm")
print(f"spontaneous polarization: {Ps/UC_CM2:.0f} uC/cm2")
print(f"relative permittivity along, across: {eps_c:.0f}, {eps_a:.0f}")
print(f"band gap: {gap_eV:.1f} eV")
print(f"coercive field, thin-film scale: {coercive/MV_CM:.1f} MV/cm")
print(f"breakdown field, thin-film scale: {breakdown/MV_CM:.1f} MV/cm")
print(f"pyroelectric loss: {pyro/UC_CM2:.2f} uC/cm2 per K")
print(f"donor density: {donors/1e6:.0e} per cm3")
print(f"screened share of polarization charge: {100*screened:.0f} %")
print("EXAMPLE RESULTS (field magnitudes)")
print(f"bare field, fixed polarization: {bare/MV_CM:.1f} MV/cm")
print(f"same for a sphere: {Ps/(3*epsilon_0)/MV_CM:.1f} MV/cm")
print(f"bare tip-to-tip voltage: {bare*2*c:.0f} V")
print(f"bare case, linear loss of polarization: {100*bare_loss:.1f} %")
print(f"98 % screened, fixed polarization: {rigid/MV_CM:.3f} MV/cm")
print(f"relaxation divisor 1 + N chi: {softening:.2f}")
print(f"98 % screened, relaxed: {relaxed/MV_CM:.4f} MV/cm")
print(f"relaxed tip-to-tip voltage: {relaxed*2*c:.3f} V")
print(f"relaxed loss of polarization: {100*loss:.2f} %")
print(f"relaxed field just outside tip: {outside/MV_CM:.3f} MV/cm")
print("NEGLECTED EFFECTS (relaxed fields)")
print(f"electrons for full screening of one end: {electrons_full:.0f}")
print(f"electrons missing at 98 %: {electrons_missing:.1f}")
print(f"field per single electron: {one_electron/MV_CM:.5f} MV/cm")
print(f"screening charge {offset*1e9:.1f} nm outside: {offset_field/MV_CM:.4f} MV/cm")
print(f"heating by {heating:.0f} K, frozen charge: {heat_field/MV_CM:.4f} MV/cm")
print(f"crystal tilt {tilt_deg:.0f} deg, axial: {abs(tilted[1])/MV_CM:.4f} MV/cm")
print(f"crystal tilt {tilt_deg:.0f} deg, across: {abs(tilted[0])/MV_CM:.4f} MV/cm")
print(f"mobile donor electrons in particle: {donor_electrons:.1f}")
print(f"length for interband tunnelling: {tunnel_length*1e9:.0f} nm")
print(f"relaxed field / coercive field: {relaxed/coercive:.2f}")
print(f"relaxed field / breakdown field: {relaxed/breakdown:.3f}")
print("no test failed")
```

Printed output:

```
SHAPE FACTOR (no unit)
largest error, uniform inner field: 2.1e-12
largest error, charged-body field: 4.7e-13
eccentricity at aspect ratio 2: 0.86603
N at aspect ratio 2, closed form: 0.173564
N at aspect ratio 2, Coulomb integral: 0.173564
transverse factor at aspect ratio 2: 0.413218
N at aspect ratio 1: 0.333333
N at aspect ratio 1.01: 0.330684
N at aspect ratio 5: 0.055821
N at aspect ratio 10: 0.020286
N at aspect ratio 100: 0.000430
near-sphere formula at 1.01: 0.330667
needle formula at 10: 0.019957
needle formula at 100: 0.000430
outside tip field * eps0/P, integral: 0.8256
outside tip field * eps0/P, 1 - N: 0.8264
EXAMPLE INPUTS (BaTiO3, rough values)
width and length: 50 and 100 nm
spontaneous polarization: 26 uC/cm2
relative permittivity along, across: 100, 3000
band gap: 3.2 eV
coercive field, thin-film scale: 0.1 MV/cm
breakdown field, thin-film scale: 1.0 MV/cm
pyroelectric loss: 0.02 uC/cm2 per K
donor density: 1e+17 per cm3
screened share of polarization charge: 98 %
EXAMPLE RESULTS (field magnitudes)
bare field, fixed polarization: 51.0 MV/cm
same for a sphere: 97.9 MV/cm
bare tip-to-tip voltage: 510 V
bare case, linear loss of polarization: 94.5 %
98 % screened, fixed polarization: 1.019 MV/cm
relaxation divisor 1 + N chi: 18.18
98 % screened, relaxed: 0.0561 MV/cm
relaxed tip-to-tip voltage: 0.561 V
relaxed loss of polarization: 1.89 %
relaxed field just outside tip: 0.267 MV/cm
NEGLECTED EFFECTS (relaxed fields)
electrons for full screening of one end: 3186
electrons missing at 98 %: 63.7
field per single electron: 0.00088 MV/cm
screening charge 0.1 nm outside: 0.0163 MV/cm
heating by 10 K, frozen charge: 0.0216 MV/cm
crystal tilt 5 deg, axial: 0.0559 MV/cm
crystal tilt 5 deg, across: 0.0049 MV/cm
mobile donor electrons in particle: 13.1
length for interband tunnelling: 571 nm
relaxed field / coercive field: 0.56
relaxed field / breakdown field: 0.056
no test failed
```
